# The Sauerbrey Frequency Shift from Added Quartz Thickness: a numerical check

```python
"""
Result under test: a thin film of areal mass m on a quartz plate shifts the
thickness-shear fundamental f0 by  df = -2 f0^2 m / Z,  Z = sqrt(rho mu).
The same shift follows from adding quartz of thickness m/rho.

Symbols (numbers in eV and angstrom):
  rho_c2, mu    density times c^2 and shear stiffness of the plate, eV/A^3
  d, df         plate and film thickness, A
  rhof_c2, muf  density times c^2 and shear stiffness of the film, eV/A^3
  M             areal mass times c^2, eV/A^2
  Y, Yf         impedance times c, sqrt(rho_c2*mu), eV/A^3
  eps           vibrational quantum h f, eV
  load a        film areal mass / plate areal mass
The independent road is a variational diagonalization of the layered plate.
"""
import numpy as np
import sympy as sp
from numpy.polynomial import legendre as leg
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq

h_eVs = const.h / const.e
hc = const.h * const.c / const.e * 1e10
hbarc = hc / (2 * np.pi)

rho_c2, mu, d = 1.5e9, 0.18, 2.8e6
rhof_c2, muf, muf_soft = 3.0e9, 0.30, 0.01
growth, cycles = 1.0, 100
df_thick = 1.0e5
Y = np.sqrt(rho_c2 * mu)


def fundamental(thickness):
    """Quantum of the bare plate, half a shear wavelength thick."""
    return hc * np.sqrt(mu / rho_c2) / (2 * thickness)


def linear_shift(eps0, M):
    """Linear law for the quantum."""
    return -eps0**2 * M / (np.pi * hbarc * Y)


def diagonalize(thickness, df=0.0, film_mu=muf, film_order=6):
    """Quanta of the free layered plate from its kinetic and strain energy.

    Plate functions are Legendre polynomials, continued as constants into
    the film; film functions vanish at the interface. Also returned: ratio
    of strain to kinetic energy inside the film for the fundamental.
    """
    x, w = leg.leggauss(28)
    n_plate = 17
    n_film = film_order if df > 0 else 0
    size = n_plate + n_film
    eye = np.eye(n_plate)
    value = np.zeros((size, x.size))
    slope = np.zeros((size, x.size))
    value[:n_plate] = leg.legval(x, eye)
    slope[:n_plate] = leg.legval(x, leg.legder(eye))
    mass = rho_c2 * thickness / 2 * (value * w) @ value.T
    stiff = mu * 2 / thickness * (slope * w) @ slope.T
    mass_film = np.zeros((size, size))
    stiff_film = np.zeros((size, size))
    if df > 0:
        fvalue = np.zeros((size, x.size))
        fslope = np.zeros((size, x.size))
        fvalue[:n_plate] = 1.0
        for k in range(1, n_film + 1):
            coef = np.zeros(k + 1)
            coef[k] = 1.0
            fvalue[n_plate + k - 1] = leg.legval(x, coef) - (-1)**k
            fslope[n_plate + k - 1] = leg.legval(x, leg.legder(coef))
        mass_film = rhof_c2 * df / 2 * (fvalue * w) @ fvalue.T
        stiff_film = film_mu * 2 / df * (fslope * w) @ fslope.T
    lam, vec = eigh(stiff + stiff_film, mass + mass_film)
    quanta = hbarc * np.sqrt(lam[1:5])      # lam[0] is rigid translation
    ratio = None
    if df > 0:
        u = vec[:, 1]
        ratio = (u @ stiff_film @ u) / (lam[1] * (u @ mass_film @ u))
    return quanta, ratio


def film_phase(eps, df, film_mu):
    return eps * df / (hbarc * np.sqrt(film_mu / rhof_c2))


def matched_wave_shift(df, film_mu):
    """Fractional shift from continuity of displacement and traction."""
    eps0 = fundamental(d)
    Yf = np.sqrt(rhof_c2 * film_mu)

    def mismatch(loss):
        phase = film_phase(eps0 * (1 - loss), df, film_mu)
        return (Y * np.sin(np.pi * loss) * np.cos(phase)
                - Yf * np.cos(np.pi * loss) * np.sin(phase))
    return -brentq(mismatch, 0.0, 0.4, xtol=1e-18)


# Bare plate: half-wave formula against diagonalization
eps0 = fundamental(d)
bare, _ = diagonalize(d)
assert np.allclose(bare[:3], eps0 * np.arange(1, 4), rtol=1e-8)

# Thin deposit: linear law against the full two-layer condition
df_thin = growth * cycles
M = rhof_c2 * df_thin
load = M / (rho_c2 * d)
shift = linear_shift(eps0, M)
added_quartz = fundamental(d + M / rho_c2) - eps0
full_thin = eps0 * matched_wave_shift(df_thin, muf)
assert abs(shift / full_thin - 1) < 2 * load
assert abs(added_quartz / full_thin - 1) < 1e-7

# Same shift in SI units, from kilograms, pascals and hertz
kg_per_eV = const.e / const.c**2
m_SI = M * kg_per_eV * 1e20
rho_SI = rho_c2 * kg_per_eV * 1e30
mu_SI = mu * const.e * 1e30
f0_SI = np.sqrt(mu_SI / rho_SI) / (2 * d * 1e-10)
shift_SI = -2 * f0_SI**2 * m_SI / np.sqrt(rho_SI * mu_SI)
assert abs(shift_SI / (shift / h_eVs) - 1) < 1e-10

# Power laws from diagonalization alone
df_test = 4000.0
plates = np.array([1.4e6, 2.8e6, 5.6e6])
q_bare = np.array([diagonalize(t)[0][0] for t in plates])
q_film = np.array([diagonalize(t, df_test, film_order=3)[0][0]
                   for t in plates])
drop = q_bare - q_film
power_f = np.polyfit(np.log(q_bare), np.log(drop), 1)[0]
assert abs(power_f - 2) < 0.01
drop_double = bare[0] - diagonalize(d, 2 * df_test, film_order=3)[0][0]
power_m = np.log(drop_double / drop[1]) / np.log(2)
assert abs(power_m - 1) < 0.01
assert np.allclose(-drop, linear_shift(q_bare, rhof_c2 * df_test), rtol=0.01)

# Third overtone: shift three times that of the fundamental
loaded = diagonalize(d, df_test, film_order=3)[0]
overtone_ratio = (loaded[2] - bare[2]) / (loaded[0] - bare[0])
assert abs(overtone_ratio - 3) < 0.01

# Thick deposit, stiff and soft: wave matching against diagonalization
M_thick = rhof_c2 * df_thick
load_thick = M_thick / (rho_c2 * d)
thick = {}
for name, film_mu in (("stiff", muf), ("soft", muf_soft)):
    quanta, ratio = diagonalize(d, df_thick, film_mu)
    delta = quanta[0] / eps0 - 1
    assert abs(matched_wave_shift(df_thick, film_mu) / delta - 1) < 1e-6
    phase = film_phase(quanta[0], df_thick, film_mu)
    sc = np.sin(phase) * np.cos(phase)
    assert abs(ratio / ((phase - sc) / (phase + sc)) - 1) < 1e-4
    thick[name] = (delta, phase, ratio)
assert abs(thick["stiff"][2] / (thick["stiff"][1]**2 / 3) - 1) < 0.02

# Series of the two-layer condition, with s = Z/Z_film
a, s = sp.symbols("a s", positive=True)
third = -1 + sp.pi**2 / 3 * (1 - s**2)
trial = -a + a**2 + third * a**3
condition = sp.tan(sp.pi * trial) + sp.tan(sp.pi * (1 + trial) * a * s) / s
for order in range(4):
    coefficient = sp.diff(condition, a, order).subs(a, 0)
    assert sp.simplify(coefficient) == 0

# First error of added quartz, extrapolated from diagonalization
cubic = {}
for name, film_mu in (("stiff", muf), ("soft", muf_soft)):
    scaled = []
    for df in (4.0e4, 2.0e4):
        small = rhof_c2 * df / (rho_c2 * d)
        delta = diagonalize(d, df, film_mu, film_order=5)[0][0] / eps0 - 1
        scaled.append((delta + small / (1 + small)) / small**3)
    numeric = 2 * scaled[1] - scaled[0]
    formula = np.pi**2 / 3 * (1 - Y**2 / (rhof_c2 * film_mu))
    assert abs(numeric / formula - 1) < 0.05
    cubic[name] = (numeric, formula)

print("PLATE AND THIN DEPOSIT")
print(f"plate density times c^2        {rho_c2:.3e} eV/A^3")
print(f"plate shear stiffness          {mu:.3f} eV/A^3")
print(f"plate thickness                {d:.3e} A")
print(f"plate impedance times c, Y     {Y:.5e} eV/A^3")
print(f"plate shear speed over c       {np.sqrt(mu / rho_c2):.5e}")
print(f"hbar c                         {hbarc:.4f} eV A")
print(f"fundamental quantum            {eps0:.6e} eV")
print(f"fundamental frequency          {eps0 / h_eVs:.6e} Hz")
print(f"film density times c^2         {rhof_c2:.3e} eV/A^3")
print(f"film shear stiffness           {muf:.3f} eV/A^3")
print(f"growth per cycle               {growth:.2f} A")
print(f"number of cycles               {cycles:d}")
print(f"film thickness                 {df_thin:.1f} A")
print(f"areal mass times c^2           {M:.4e} eV/A^2")
print(f"areal mass                     {m_SI * 1e8:.2f} ng/cm^2")
print(f"equivalent quartz thickness    {M / rho_c2:.2f} A")
print(f"load a                         {load:.5e}")
print(f"linear shift                   {shift:.6e} eV")
print(f"added-quartz shift             {added_quartz:.6e} eV")
print(f"full two-layer shift           {full_thin:.6e} eV")
print(f"linear shift, frequency        {shift / h_eVs:.3f} Hz")
print(f"linear shift per cycle         {shift / cycles:.5e} eV")
print(f"linear shift per cycle, freq.  {shift / cycles / h_eVs:.4f} Hz")
print(f"mass per unit frequency drop   {-m_SI*1e8/shift_SI:.3f} ng/cm^2/Hz")
print("POWER LAWS FROM DIAGONALIZATION")
print(f"test film thickness            {df_test:.1f} A")
for t, q, y in zip(plates, q_bare, drop):
    print(f"plate {t:.1e} A: quantum {q:.5e} eV, drop {y:.4e} eV")
print(f"power of fundamental           {power_f:.4f}")
print(f"power of areal mass            {power_m:.4f}")
print(f"shift ratio, n=3 to n=1        {overtone_ratio:.4f}")
print("THICK DEPOSIT, FRACTIONAL SHIFTS")
print(f"film thickness                 {df_thick:.2e} A")
print(f"soft-film shear stiffness      {muf_soft:.3f} eV/A^3")
print(f"load a                         {load_thick:.6f}")
print(f"linear law                     {-load_thick:.6f}")
print(f"added quartz                   {-load_thick/(1+load_thick):.6f}")
for name in thick:
    delta, phase, ratio = thick[name]
    print(f"{name} film, full shift         {delta:.6f}")
    print(f"{name} film, shear phase        {phase:.5f} rad")
    print(f"{name} film, strain/kinetic     {ratio:.5f}")
    print(f"{name} film, cubic error coeff. {cubic[name][0]:.3f} numeric, "
          f"{cubic[name][1]:.3f} formula")
print("finished without a failed check")
```

It prints:

```
PLATE AND THIN DEPOSIT
plate density times c^2        1.500e+09 eV/A^3
plate shear stiffness          0.180 eV/A^3
plate thickness                2.800e+06 A
plate impedance times c, Y     1.64317e+04 eV/A^3
plate shear speed over c       1.09545e-05
hbar c                         1973.2698 eV A
fundamental quantum            2.425319e-08 eV
fundamental frequency          5.864396e+06 Hz
film density times c^2         3.000e+09 eV/A^3
film shear stiffness           0.300 eV/A^3
growth per cycle               1.00 A
number of cycles               100
film thickness                 100.0 A
areal mass times c^2           3.0000e+11 eV/A^2
areal mass                     5347.99 ng/cm^2
equivalent quartz thickness    200.00 A
load a                         7.14286e-05
linear shift                   -1.732371e-12 eV
added-quartz shift             -1.732247e-12 eV
full two-layer shift           -1.732247e-12 eV
linear shift, frequency        -418.885 Hz
linear shift per cycle         -1.73237e-14 eV
linear shift per cycle, freq.  -4.1889 Hz
mass per unit frequency drop   12.767 ng/cm^2/Hz
POWER LAWS FROM DIAGONALIZATION
test film thickness            4000.0 A
plate 1.4e+06 A: quantum 4.85064e-08 eV, drop 2.7558e-10 eV
plate 2.8e+06 A: quantum 2.42532e-08 eV, drop 6.9096e-11 eV
plate 5.6e+06 A: quantum 1.21266e-08 eV, drop 1.7299e-11 eV
power of fundamental           1.9969
power of areal mass            0.9958
shift ratio, n=3 to n=1        2.9996
THICK DEPOSIT, FRACTIONAL SHIFTS
film thickness                 1.00e+05 A
soft-film shear stiffness      0.010 eV/A^3
load a                         0.071429
linear law                     -0.071429
added quartz                   -0.066667
stiff film, full shift         -0.066042
stiff film, shear phase        0.11479 rad
stiff film, strain/kinetic     0.00440
stiff film, cubic error coeff. 2.297 numeric, 2.303 formula
soft film, full shift         -0.074797
soft film, shear phase        0.62285 rad
soft film, strain/kinetic     0.13590
soft film, cubic error coeff. -25.996 numeric, -26.319 formula
finished without a failed check
```
